# The unpaired electron of bond-centred hydrogen in silicon: test program

```python
"""Three-centre model of bond-centred hydrogen in silicon.

Result under test: for two equal silicon hybrids h1, h2 and a hydrogen 1s
orbital s midway between them, the odd level has no s amplitude and energy
E_odd = t_dir/(1 - S_hh).  It holds the unpaired one of three electrons
if and only if E_odd*(depth + E_odd) < (t + S_sh*E_odd)**2.

Symbols (energies in eV, zero at the hybrid level):
  depth  hydrogen level lies at -depth
  t      minus the s-h matrix element
  t_dir  minus the direct h1-h2 matrix element (t_dir >= 0)
  S_sh, S_hh  overlaps;  U_h, U_s  on-site repulsions
Orbital order in all three-orbital matrices: h1, s, h2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, dft, scf


def model_matrix(depth, t, t_dir, hop_diff=0.0, site_diff=0.0):
    t1, t2 = t + hop_diff, t - hop_diff
    return np.array([[site_diff, -t1, -t_dir],
                     [-t1, -depth, -t2],
                     [-t_dir, -t2, -site_diff]])


def overlap_matrix(S_sh, S_hh):
    return np.array([[1, S_sh, S_hh], [S_sh, 1, S_sh], [S_hh, S_sh, 1.0]])


def middle_s_amplitude(matrix):
    vec = np.linalg.eigh(matrix)[1][:, 1]
    return vec[1] * np.sign(vec[0])


# ---- Ordering condition against generalized eigenproblems ----
rng = np.random.default_rng(7)
n_odd = n_even = 0
for _ in range(600):
    D = rng.uniform(-2, 8)
    hop = rng.uniform(0.5, 5)
    direct = rng.uniform(0.1, 3)
    s1, s2 = rng.uniform(0, 0.4), rng.uniform(0, 0.3)
    e_odd = direct / (1 - s2)
    margin = (hop + s1 * e_odd)**2 - e_odd * (D + e_odd)
    if abs(margin) < 1e-2:
        continue  # nearly degenerate levels: eigenvectors ill defined
    energies, vectors = eigh(model_matrix(D, hop, direct),
                             overlap_matrix(s1, s2))
    node = abs(vectors[1, 1]) < 1e-9
    assert node == (margin > 0)
    assert np.min(abs(energies - e_odd)) < 1e-9
    if node:
        n_odd += 1
    else:
        n_even += 1
        assert abs(energies[2] - e_odd) < 1e-9
assert n_odd > 20 and n_even > 20

# ---- Worked example ----
depth, t, t_dir, U = 4.0, 4.0, 1.0, 4.0
S_sh, S_hh = 0.3, 0.1
d_SiH = 1.6
H0 = model_matrix(depth, t, t_dir)
levels, orbitals = np.linalg.eigh(H0)
G = np.sqrt((depth - t_dir)**2 + 8 * t**2)
assert np.allclose(levels, [(-depth - t_dir - G) / 2, t_dir,
                            (-depth - t_dir + G) / 2])
n_H = 2 * orbitals[1, 0]**2
assert np.isclose(n_H, 1 + (depth - t_dir) / G)
t_dir_crit = (-depth + np.sqrt(depth**2 + 4 * t**2)) / 2
assert abs(middle_s_amplitude(
    model_matrix(depth, t, 0.99 * t_dir_crit))) < 1e-9
assert abs(middle_s_amplitude(
    model_matrix(depth, t, 1.01 * t_dir_crit))) > 0.1
levels_overlap = eigh(H0, overlap_matrix(S_sh, S_hh), eigvals_only=True)

# ---- Broken symmetry: linear response of the s amplitude ----
stiffness = np.sqrt(2) * (t**2 - t_dir * (depth + t_dir))
slope_hop = 2 * t_dir / stiffness
slope_site = t / stiffness
x = 1e-4
for name, slope in (("hop_diff", slope_hop), ("site_diff", slope_site)):
    plus = middle_s_amplitude(model_matrix(depth, t, t_dir, **{name: x}))
    minus = middle_s_amplitude(model_matrix(depth, t, t_dir, **{name: -x}))
    assert np.isclose((plus - minus) / (2 * x), slope, rtol=1e-5)
assert abs(middle_s_amplitude(
    model_matrix(depth, t, 0.0, hop_diff=1.5))) < 1e-12

# Zero-point motion of H along the bond; hopping taken as 1/distance**2
# to first order in the displacement, hybrid energies kept equal
quantum = 0.25
u_zp = 1e10 * np.sqrt(const.hbar**2 / (2 * const.m_p * quantum * const.e))
hop_diff_zp = 2 * t * u_zp / d_SiH
share_zp = middle_s_amplitude(
    model_matrix(depth, t, t_dir, hop_diff=hop_diff_zp))**2
site_diff = 0.1
share_site = middle_s_amplitude(
    model_matrix(depth, t, t_dir, site_diff=site_diff))**2

# ---- Three interacting electrons by exact diagonalization ----
# Spin orbitals 0-2 are spin up on h1, s, h2; 3-5 are spin down.
lower = np.array([[0, 1], [0, 0.0]])
sign = np.diag([1, -1.0])
annihilate = []
for p in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, sign if q < p else lower if q == p else np.eye(2))
    annihilate.append(op)
number = [a.T @ a for a in annihilate]
up_count = np.diag(sum(number[:3]))
down_count = np.diag(sum(number[3:]))
sector = np.where((up_count == 2) & (down_count == 1))[0]


def interacting_ground(U_h, U_s):
    ham = sum(H0[i, j] * annihilate[i + k].T @ annihilate[j + k]
              for i in range(3) for j in range(3) for k in (0, 3))
    for i, rep in enumerate((U_h, U_s, U_h)):
        ham = ham + rep * number[i] @ number[i + 3]
    vec = np.linalg.eigh(ham[np.ix_(sector, sector)])[1][:, 0]
    spin = np.diag(number[1] - number[4])[sector]
    return vec, float(np.sum(spin * vec**2))


spin_slope = -2 * t**2 / G**3
y = 1e-3
numeric = (interacting_ground(y, 3 * y)[1]
           - interacting_ground(-y, -3 * y)[1]) / (2 * y)
assert np.isclose(numeric, spin_slope, rtol=1e-4)
ground, spin_H = interacting_ground(U, U)
state = np.zeros(64)
state[0] = 1.0
for orb, shift in ((0, 0), (0, 3), (1, 0)):
    state = sum(orbitals[i, orb] * annihilate[i + shift].T
                for i in range(3)) @ state
weight_det = float(state[sector] @ ground)**2
assert weight_det > 0.5 and spin_H < 0

# ---- Spreading into the back bonds (symmetric combinations only) ----
# Per side: hybrid, three back hybrids, three facing neighbour hybrids.
V_intra, V_bond = 1.8, 4.0
host = np.zeros((7, 7))
host[0, 0] = -depth
for a in (1, 4):
    host[0, a] = host[a, 0] = -t
    host[a, a + 1] = host[a + 1, a] = -np.sqrt(3) * V_intra
    host[a + 1, a + 1] = -2 * V_intra
    host[a + 1, a + 2] = host[a + 2, a + 1] = -V_bond
host[1, 4] = host[4, 1] = -t_dir
host_levels, host_vectors = np.linalg.eigh(host)
unpaired = host_vectors[:, 3]  # seven electrons: fourth level is single
assert abs(unpaired[0]) < 1e-9
share_hybrids = unpaired[1]**2 + unpaired[4]**2

kT = const.k * 300 / const.e
promotion = levels[2] - levels[1]
thermal = np.exp(-promotion / kT)

# ---- Radical H3Si-H-SiH3, PBE/6-31G**, fixed geometry ----
L_term = 1.48


def run_dft(atoms, charge, spin):
    mol = gto.M(atom=atoms, basis="6-31g**", charge=charge, spin=spin,
                unit="Angstrom", verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "pbe"
    mf.grids.level = 1
    mf.conv_tol = 1e-9
    mf.max_cycle = 80
    guess = np.asarray(scf.hf.init_guess_by_minao(mol))
    mf.kernel(dm0=np.array([guess / 2, guess / 2]))
    assert mf.converged
    return mol, mf


def molecule(shift):
    atoms = [("H", (0.0, 0.0, shift))]
    for side in (1, -1):
        atoms.append(("Si", (0.0, 0.0, side * d_SiH)))
        for k in range(3):
            phi = 2 * np.pi * k / 3
            r = L_term * np.sqrt(8) / 3
            pos = np.array([r * np.cos(phi), r * np.sin(phi),
                            d_SiH + L_term / 3])
            atoms.append(("H", tuple(side * pos)))
    return atoms


def analyse(mol, mf):
    """Shares of the highest spin-up orbital and electrons on central H."""
    w, v = np.linalg.eigh(mol.intor("int1e_ovlp"))
    root = (v * np.sqrt(w)) @ v.T
    top = mf.mo_coeff[0][:, mol.nelec[0] - 1]
    share = (root @ top)**2
    labels = mol.ao_labels(fmt=None)
    H_s = sum(c for c, q in zip(share, labels) if q[0] == 0 and "s" in q[2])
    H_p = sum(c for c, q in zip(share, labels) if q[0] == 0 and "p" in q[2])
    Si = sum(c for c, q in zip(share, labels) if q[1] == "Si")
    dm = np.asarray(mf.make_rdm1())
    pop = np.diag(root @ (dm[0] + dm[1]) @ root)
    n_center = sum(c for c, q in zip(pop, labels) if q[0] == 0)
    return top, H_s, H_p, Si, n_center


def contact_spin(mol, mf):
    ao = mol.eval_gto("GTOval_sph", mol.atom_coord(0).reshape(1, 3))[0]
    dm = np.asarray(mf.make_rdm1())
    return float(ao @ (dm[0] - dm[1]) @ ao)


mol, mf = run_dft(molecule(0.0), 0, 1)
top, H_s, H_p, Si_share, n_neutral = analyse(mol, mf)
points = rng.normal(scale=2.5, size=(400, 3))
psi = mol.eval_gto("GTOval_sph", points) @ top
psi_inv = mol.eval_gto("GTOval_sph", -points) @ top
parity = float(psi @ psi_inv / (psi @ psi))
assert parity < -0.999 and H_s < 1e-5
atom_mol, atom_mf = run_dft([("H", (0.0, 0.0, 0.0))], 0, 1)
contact_ratio = contact_spin(mol, mf) / contact_spin(atom_mol, atom_mf)
assert contact_ratio < 0

mol_off, mf_off = run_dft(molecule(u_zp), 0, 1)
H_s_off = analyse(mol_off, mf_off)[1]
assert H_s_off > H_s + 1e-5
hartree = const.value("Hartree energy in eV")
dE_off = (mf_off.e_tot - mf.e_tot) * hartree
mol_cat, mf_cat = run_dft(molecule(0.0), 1, 0)
n_cation = analyse(mol_cat, mf_cat)[4]
assert abs(n_neutral - n_cation) < 0.3

# ---- Output ----
print(f"Ordering test: odd / even unpaired cases = {n_odd} / {n_even}")
print("MODEL, chosen round parameters")
print(f"hydrogen depth D = {depth:.1f} eV, s-h hopping t = {t:.1f} eV")
print(f"direct hopping t' = {t_dir:.1f} eV, repulsion U = {U:.1f} eV")
print(f"Si-H distance = {d_SiH:.2f} angstrom")
print(f"even-level splitting G = {G:.3f} eV")
print(f"bonding level = {levels[0]:.3f} eV")
print(f"odd level = {levels[1]:.3f} eV = {levels[1]/hartree:.4f} hartree")
print(f"antibonding level = {levels[2]:.3f} eV")
print(f"s amplitude of odd level = {abs(orbitals[1, 1]):.1e}")
print(f"t'(D+t') = {t_dir*(depth+t_dir):.1f} eV^2, t^2 = {t**2:.1f} eV^2")
print(f"largest t' for odd unpaired level = {t_dir_crit:.3f} eV")
print(f"electrons on H in bonding level = {n_H:.3f}")
print("NEGLECTED EFFECTS, model")
print(f"overlaps S = {S_sh:.1f}, S' = {S_hh:.1f}: levels = "
      + ", ".join(f"{e:.3f}" for e in levels_overlap) + " eV")
print(f"s amplitude per eV of hopping half-difference d = {slope_hop:.4f}")
print(f"s amplitude per eV of site half-difference e = {slope_site:.4f}")
print(f"H stretch quantum (rough) = {quantum:.2f} eV")
print(f"zero-point rms displacement = {u_zp:.4f} angstrom")
print(f"hopping half-difference d there = {hop_diff_zp:.3f} eV")
print(f"H 1s share for this d alone = {share_zp:.5f}")
print(f"H 1s share for e = {site_diff:.1f} eV: {share_site:.5f}")
print(f"first-order H spin (n_up - n_down) = {spin_slope*U:.4f}")
print(f"exact H spin of model at U = {spin_H:.4f}")
print(f"weight of simple filling in exact state = {weight_det:.4f}")
print(f"promotion energy odd to antibonding = {promotion:.3f} eV")
print(f"kT at 300 K = {kT:.5f} eV, Boltzmann factor = {thermal:.1e}")
print(f"back-bond model: intra-atomic {V_intra:.1f} eV, "
      f"bond {V_bond:.1f} eV")
print(f"back-bond model: unpaired level = {host_levels[3]:.3f} eV")
print(f"back-bond model: share on two facing hybrids = {share_hybrids:.3f}")
print(f"back-bond model: H 1s amplitude = {abs(unpaired[0]):.1e}")
print("RADICAL H3Si-H-SiH3, PBE/6-31G**, fixed geometry")
print(f"terminal Si-H length = {L_term:.2f} angstrom")
print(f"parity of unpaired orbital = {parity:.5f}")
print(f"its central-H s share = {H_s:.1e}")
print(f"its central-H p share = {H_p:.4f}")
print(f"its share on both Si atoms = {Si_share:.4f}")
print(f"spin density at proton / free H atom = {contact_ratio:.4f}")
print(f"H moved by {u_zp:.4f} angstrom: H s share = {H_s_off:.5f}")
print(f"H moved: energy change = {dE_off:.4f} eV")
print(f"Lowdin electrons on central H, neutral = {n_neutral:.4f}")
print(f"Lowdin electrons on central H, cation = {n_cation:.4f}")
print("all tests passed")
```

It prints:

```
Ordering test: odd / even unpaired cases = 349 / 250
MODEL, chosen round parameters
hydrogen depth D = 4.0 eV, s-h hopping t = 4.0 eV
direct hopping t' = 1.0 eV, repulsion U = 4.0 eV
Si-H distance = 1.60 angstrom
even-level splitting G = 11.705 eV
bonding level = -8.352 eV
odd level = 1.000 eV = 0.0367 hartree
antibonding level = 3.352 eV
s amplitude of odd level = 1.1e-16
t'(D+t') = 5.0 eV^2, t^2 = 16.0 eV^2
largest t' for odd unpaired level = 2.472 eV
electrons on H in bonding level = 1.256
NEGLECTED EFFECTS, model
overlaps S = 0.3, S' = 0.1: levels = -5.852, 1.111, 5.200 eV
s amplitude per eV of hopping half-difference d = 0.1286
s amplitude per eV of site half-difference e = 0.2571
H stretch quantum (rough) = 0.25 eV
zero-point rms displacement = 0.0911 angstrom
hopping half-difference d there = 0.456 eV
H 1s share for this d alone = 0.00314
H 1s share for e = 0.1 eV: 0.00066
first-order H spin (n_up - n_down) = -0.0798
exact H spin of model at U = -0.0802
weight of simple filling in exact state = 0.9831
promotion energy odd to antibonding = 2.352 eV
kT at 300 K = 0.02585 eV, Boltzmann factor = 3.0e-40
back-bond model: intra-atomic 1.8 eV, bond 4.0 eV
back-bond model: unpaired level = 0.583 eV
back-bond model: share on two facing hybrids = 0.537
back-bond model: H 1s amplitude = 1.6e-17
RADICAL H3Si-H-SiH3, PBE/6-31G**, fixed geometry
terminal Si-H length = 1.48 angstrom
parity of unpaired orbital = -1.00000
its central-H s share = 1.7e-27
its central-H p share = 0.0393
its share on both Si atoms = 0.8889
spin density at proton / free H atom = -0.0578
H moved by 0.0911 angstrom: H s share = 0.00226
H moved: energy change = 0.0385 eV
Lowdin electrons on central H, neutral = 1.0275
Lowdin electrons on central H, cation = 1.0381
all tests passed
```
